# Oxygen Chemical Potential from the Ideal-Gas Partition Function of O2: test program

```python
# Result under test: oxygen chemical potential of an ideal O2 gas, per atom,
#   dmu = -(kT/2) ln[ kT/(p lam^3) * g * kT/(2B) / (1 - exp(-w/kT)) ],
# measured from half the energy of a resting O2 molecule in its lowest
# vibrational state (zero-point energy included).
# Symbols: lam thermal wavelength, g spin degeneracy, B rotational constant,
# w vibrational quantum, p pressure. Hartree atomic units inside the program.
# Molecular data: O2 triplet, unrestricted PBE, def2-SVP basis.
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"              # one core: one thread
import numpy as np
from scipy import constants as sc
from scipy.special import gammaln
from pyscf import gto, dft

HARTREE_J = sc.physical_constants["Hartree energy"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
EV = HARTREE_J / sc.e                       # eV per hartree
K_B = sc.k / HARTREE_J                      # hartree per kelvin
BAR = 1e5 * BOHR_M**3 / HARTREE_J           # one bar in hartree/bohr^3
ATOM_MASS = 16 * sc.atomic_mass / sc.m_e    # rounded mass of one O atom
MASS = 2 * ATOM_MASS
REDUCED = ATOM_MASS / 2

# ---- bond curve of O2 from electronic-structure calculations ----
center, step = 2.30, 0.06
offsets = step * np.arange(-2, 3)
energies, forces, density, spin_squares = [], {}, None, []
for i, x in enumerate(offsets):
    mol = gto.M(atom=[["O", (0, 0, 0)], ["O", (0, 0, center + x)]],
                unit="Bohr", basis="def2-svp", spin=2, verbose=0)
    mf = dft.UKS(mol)
    mf.xc = "pbe,pbe"
    mf.grids.level = 3
    mf.conv_tol = 1e-9
    energies.append(mf.kernel(dm0=density))
    assert mf.converged
    density = mf.make_rdm1()
    spin_squares.append(mf.spin_square()[0])
    if i in (1, 3):
        forces[i] = mf.nuc_grad_method().kernel()[1, 2]
energies = np.array(energies)
curve = np.poly1d(np.polyfit(offsets, energies - energies[2], 4))
slope, curvature, third = curve.deriv(1), curve.deriv(2), curve.deriv(3)
x_min = 0.0
for _ in range(30):
    x_min -= slope(x_min) / curvature(x_min)
assert abs(x_min) < 2 * step
# analytic derivative of the energy against the slope of the fitted curve
for i, analytic in forces.items():
    assert abs(analytic - slope(offsets[i])) < 3e-4   # integration-grid noise
assert max(abs(s - 2.0) for s in spin_squares) < 0.05  # S(S+1)=2: triplet
r_e = center + x_min
force_constant = curvature(x_min)
w = np.sqrt(force_constant / REDUCED)
B = 1 / (2 * REDUCED * r_e**2)
g = int(round(np.sqrt(1 + 4 * spin_squares[2])))


def wavelength(kT):
    return np.sqrt(2 * np.pi / (MASS * kT))


def factors(kT, p):
    """Closed forms: translation per molecule, spin, rotation, vibration."""
    return np.array([kT / (p * wavelength(kT)**3), g, kT / (2 * B),
                     1 / (1 - np.exp(-w / kT))])


def dmu(kT, p):
    return -0.5 * kT * np.log(factors(kT, p)).sum()


# ---- explicit level sums ----
def rotor_sum(kT, first):
    J = np.arange(first, 400, 2)
    return np.sum((2 * J + 1) * np.exp(-B * J * (J + 1) / kT))


def internal_sum(kT):
    v = np.arange(60)
    return g * rotor_sum(kT, 1) * np.sum(np.exp(-v * w / kT))


def free_energy(N, V, kT):
    """N identical molecules in a cubic box, from summed box levels."""
    L = V**(1 / 3)
    n = np.arange(1, int(8 * L / wavelength(kT)))
    line = np.sum(np.exp(-(n * np.pi / L)**2 / (2 * MASS * kT)))
    return -kT * (N * np.log(internal_sum(kT) * line**3) - gammaln(N + 1))


def mu_atom_counted(N, V, kT):
    return 0.5 * (free_energy(N + 1, V, kT) - free_energy(N, V, kT))


N = 10**6
for T in (300.0, 1000.0):
    kT = K_B * T
    V = N * kT / BAR
    dV = 1e-3 * V
    p_counted = -(free_energy(N, V + dV, kT)
                  - free_energy(N, V - dV, kT)) / (2 * dV)
    assert abs(p_counted / BAR - 1) < 2e-4      # finite box: order lam/L
    counted = mu_atom_counted(N, V, kT)
    # the rotor sum differs from kT/(2B) by about 1/6
    assert abs(counted - dmu(kT, BAR)) < 2e-3 * kT
    decade_counted = counted - mu_atom_counted(N, 10 * V, kT)
    assert abs(decade_counted - 0.5 * kT * np.log(10)) < 1e-4 * kT
# from here on kT, V, counted and decade_counted refer to 1000 K
odd, even = rotor_sum(kT, 1), rotor_sum(kT, 0)
assert abs(odd / even - 1) < 1e-6

# ---- factor one half: oxygen shared by solid sites and a finite gas ----
sites, molecules, site_energy = 20000, 100000, -0.04
V_gas = molecules * kT / BAR
n_atoms = np.arange(0, sites + 1, 2)
left = molecules - n_atoms / 2
log_q = np.log(internal_sum(kT) * V_gas / wavelength(kT)**3)
log_weight = (gammaln(sites + 1) - gammaln(n_atoms + 1)
              - gammaln(sites - n_atoms + 1) - n_atoms * site_energy / kT
              + left * log_q - gammaln(left + 1))
weight = np.exp(log_weight - log_weight.max())
mean_atoms = np.sum(weight * n_atoms) / weight.sum()
filling = mean_atoms / sites
mu_solid = site_energy + kT * np.log(filling / (1 - filling))
p_gas = (molecules - mean_atoms / 2) * kT / V_gas
mu_gas_half = dmu(kT, p_gas)
assert 0.05 < filling < 0.95
assert abs(mu_solid - mu_gas_half) < 1e-3 * kT

# ---- rigid harmonic model against levels of an anharmonic Morse curve ----
morse_a = -third(x_min) / (3 * force_constant)
morse_D = force_constant / (2 * morse_a**2)
dr = 0.02
r = np.arange(1.6, 4.0, dr)
diff = np.subtract.outer(np.arange(r.size), np.arange(r.size))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * (-1.0)**np.abs(diff) / (2 * REDUCED * dr**2)
morse = morse_D * (1 - np.exp(-morse_a * (r - r_e)))**2


def radial_levels(J):
    return np.linalg.eigvalsh(
        kinetic + np.diag(morse + J * (J + 1) / (2 * REDUCED * r**2)))


ground = radial_levels(0)[0]
q_morse = g * sum((2 * J + 1) * np.sum(np.exp(-(radial_levels(J) - ground) / kT))
                  for J in range(1, 132, 2))
q_model = np.prod(factors(kT, BAR)[1:])
morse_shift = -0.5 * kT * np.log(q_morse / q_model)
assert abs(morse_shift) < 0.002 / EV            # below 2 meV

# ---- excited electronic state: two-fold, rough gap of 1 eV ----
gap = 1.0 / EV
excited_shift = -0.5 * kT * np.log(1 + 2 / g * np.exp(-gap / kT))
assert abs(excited_shift) < 1e-5 * kT

# ---- headline values ----
main = dmu(kT, BAR)
decade = dmu(kT, 10 * BAR) - main
bare = main + w / 4
assert abs(main * EV + 1.10) < 0.005
assert abs(decade * EV - 0.10) < 0.005

print("O2 triplet, unrestricted PBE, def2-SVP; O mass 16 u")
print(f"S^2 expectation value: {spin_squares[2]:.4f}; spin degeneracy g: {g}")
print(f"bond length r_e: {r_e:.4f} bohr")
print(f"force constant K: {force_constant:.4f} hartree/bohr^2")
print(f"molecular mass m: {MASS:.1f} electron masses")
print(f"reduced mass m_r: {REDUCED:.1f} electron masses")
print(f"vibrational quantum w: {w:.6f} hartree")
print(f"rotational constant B: {B:.4e} hartree")
print("At 1000 K and 1 bar:")
print(f"kT: {kT:.7f} hartree")
print(f"pressure: {BAR:.5e} hartree/bohr^3")
print(f"thermal wavelength: {wavelength(kT):.5f} bohr")
print(f"volume per molecule kT/p: {kT / BAR:.5e} bohr^3")
print(f"degeneracy measure p lam^3/kT: {BAR * wavelength(kT)**3 / kT:.2e}")
print(f"w/kT: {w / kT:.4f}; B/kT: {B / kT:.3e}")
names = ("translation", "spin", "rotation", "vibration")
for name, q in zip(names, factors(kT, BAR)):
    print(f"{name}: factor {q:.5g}, ln {np.log(q):.4f}, "
          f"share of dmu {-0.5 * kT * np.log(q):.6f} hartree")
print(f"sum of logarithms: {np.log(factors(kT, BAR)).sum():.4f}")
print(f"MAIN dmu_O: {main:.6f} hartree = {main * EV:.4f} eV")
print(f"MAIN step per pressure decade: {decade:.6f} hartree"
      f" = {decade * EV:.4f} eV")
print(f"zero-point energy per atom w/4: {w / 4:.6f} hartree")
print(f"dmu_O from bare electronic energy: {bare:.6f} hartree"
      f" = {bare * EV:.4f} eV")
print("Checks at 1000 K:")
print(f"rotor sum, odd J: {odd:.4f}; even J: {even:.4f};"
      f" kT/(2B): {kT / (2 * B):.4f}")
print(f"dmu_O from explicit level sums: {counted:.6f} hartree")
print(f"decade step from explicit level sums: {decade_counted:.6f} hartree")
print(f"shared oxygen: site energy {site_energy:.3f} hartree,"
      f" filling {filling:.4f}")
print(f"  mu_O of sites: {mu_solid:.6f} hartree;"
      f" half mu of gas: {mu_gas_half:.6f} hartree")
print(f"Morse curve: a {morse_a:.3f} 1/bohr, D {morse_D:.3f} hartree")
print(f"shift of dmu_O by Morse levels: {morse_shift:.2e} hartree")
print(f"shift by excited state at rough gap 1 eV: {excited_shift:.1e} hartree")
print(f"lowest allowed rotation, per atom (B): {B:.1e} hartree")
print("dmu_O at 1 bar:")
for T in (300, 500, 800, 1000, 1200):
    print(f"  T = {T} K: {dmu(K_B * T, BAR) * EV:.3f} eV;"
          f" per decade {0.5 * K_B * T * np.log(10) * EV:.4f} eV")
print("dmu_O at 1000 K:")
for exponent in (-10, -5, -1, 0, 1):
    print(f"  p = 1e{exponent} bar: {dmu(kT, 10.0**exponent * BAR) * EV:.3f} eV")
print("done: every assertion held")
```

It prints:

```
O2 triplet, unrestricted PBE, def2-SVP; O mass 16 u
S^2 expectation value: 2.0031; spin degeneracy g: 3
bond length r_e: 2.2934 bohr
force constant K: 0.7851 hartree/bohr^2
molecular mass m: 58332.4 electron masses
reduced mass m_r: 14583.1 electron masses
vibrational quantum w: 0.007338 hartree
rotational constant B: 6.5186e-06 hartree
At 1000 K and 1 bar:
kT: 0.0031668 hartree
pressure: 3.39893e-09 hartree/bohr^3
thermal wavelength: 0.18443 bohr
volume per molecule kT/p: 9.31708e+05 bohr^3
degeneracy measure p lam^3/kT: 6.73e-09
w/kT: 2.3170; B/kT: 2.058e-03
translation: factor 1.4853e+08, ln 18.8163, share of dmu -0.029794 hartree
spin: factor 3, ln 1.0986, share of dmu -0.001740 hartree
rotation: factor 242.91, ln 5.4927, share of dmu -0.008697 hartree
vibration: factor 1.1093, ln 0.1038, share of dmu -0.000164 hartree
sum of logarithms: 25.5113
MAIN dmu_O: -0.040395 hartree = -1.0992 eV
MAIN step per pressure decade: 0.003646 hartree = 0.0992 eV
zero-point energy per atom w/4: 0.001834 hartree
dmu_O from bare electronic energy: -0.038560 hartree = -1.0493 eV
Checks at 1000 K:
rotor sum, odd J: 243.0725; even J: 243.0725; kT/(2B): 242.9057
dmu_O from explicit level sums: -0.040396 hartree
decade step from explicit level sums: 0.003646 hartree
shared oxygen: site energy -0.040 hartree, filling 0.4629
  mu_O of sites: -0.040471 hartree; half mu of gas: -0.040470 hartree
Morse curve: a 1.336 1/bohr, D 0.220 hartree
shift of dmu_O by Morse levels: -2.45e-05 hartree
shift by excited state at rough gap 1 eV: -9.6e-09 hartree
lowest allowed rotation, per atom (B): 6.5e-06 hartree
dmu_O at 1 bar:
  T = 300 K: -0.274 eV; per decade 0.0298 eV
  T = 500 K: -0.495 eV; per decade 0.0496 eV
  T = 800 K: -0.851 eV; per decade 0.0794 eV
  T = 1000 K: -1.099 eV; per decade 0.0992 eV
  T = 1200 K: -1.355 eV; per decade 0.1191 eV
dmu_O at 1000 K:
  p = 1e-10 bar: -2.091 eV
  p = 1e-5 bar: -1.595 eV
  p = 1e-1 bar: -1.198 eV
  p = 1e0 bar: -1.099 eV
  p = 1e1 bar: -1.000 eV
done: every assertion held
```
